# Pitch walking from mandrel-width errors in self-aligned double patterning: a numerical check

```python
"""
Self-aligned double patterning: result under test.
Mandrels of pitch P and full width w carry conformal spacers of thickness s.
After a vertical etch with s <= e <= h and mandrel removal, lines that stay
separate have the centre distances
  a = w + s (across a mandrel) and b = P - w - s (across a gap),
so the walk is D = a - b = 2(w + s) - P. Starting from w + s = P/2,
a common full-width error delta gives D = 2 delta.
The lines are obtained by simulating film growth and etching on a grid.
h = mandrel height, e = vertical film etch depth; all lengths are in nm.
"""
import numpy as np

DX = 0.05
P = 80.0
W0 = 20.0
S0 = 20.0
H = 60.0
ETCH = 22.0
DELTA = 2.0
N_MANDRELS = 5
LENGTH = N_MANDRELS * P
X = (np.arange(round(LENGTH / DX)) + 0.5) * DX
MANDREL_CENTRES = (np.arange(N_MANDRELS) + 0.5) * P


def simulate(widths, s=S0, height=H, shift=0.0):
    """Grow, etch and strip; return distances, line widths and line mask."""
    widths = np.broadcast_to(widths, (N_MANDRELS,))
    base = np.zeros_like(X)
    for centre, width in zip(MANDREL_CENTRES + shift, widths):
        inside = (X > centre - width / 2) & (X < centre + width / 2)
        base[inside] = height
    # Conformal film: upper envelope of discs of radius s on the surface.
    n = round(s / DX)
    top = np.zeros_like(X)
    for k in range(-n, n + 1):
        rise = DX * np.sqrt(n * n - k * k)
        top = np.maximum(top, np.roll(base, k) + rise)
    # Vertical etch removes film only; the mandrel is then stripped.
    film_left = np.maximum(top - ETCH - base, 0.0)
    mask = film_left > 1e-9
    steps = np.diff(np.concatenate(([0], mask.astype(int), [0])))
    starts = np.flatnonzero(steps == 1) * DX
    ends = np.flatnonzero(steps == -1) * DX
    assert len(starts) == 2 * N_MANDRELS
    centres = (starts + ends) / 2
    across_mandrel = centres[1::2] - centres[0::2]
    next_left = np.append(centres[2::2], centres[0] + LENGTH)
    across_gap = next_left - centres[1::2]
    return across_mandrel, across_gap, ends - starts, mask


def fourier_ratio(mask):
    """Amplitude at period P divided by that at period P/2."""
    first = abs(np.sum(mask * np.exp(-2j * np.pi * X / P)))
    second = abs(np.sum(mask * np.exp(-4j * np.pi * X / P)))
    return first / second


TOL = 1e-8  # all edges of these cases lie on grid-cell boundaries

# Nominal process and the common width error.
a0, b0, line0, mask0 = simulate(W0)
a1, b1, line1, mask1 = simulate(W0 + DELTA)
assert np.allclose(a0, b0, atol=TOL)
assert np.allclose(a1 - b1, 4.0, atol=TOL)
assert np.allclose((a1 + b1) / 2, P / 2, atol=TOL)
assert np.allclose(line1, line0, atol=TOL)
assert np.allclose(line0, S0, atol=TOL)

# General walk formula for errors of both signs in w and s.
for dw, ds in [(-3.0, 0.0), (0.0, 1.0), (2.0, 1.0), (-1.0, -2.0)]:
    a, b, line, _ = simulate(W0 + dw, S0 + ds)
    assert np.allclose(a - b, 2 * (dw + ds), atol=TOL)
    assert np.allclose(line, S0 + ds, atol=TOL)

# Error on each edge, and the whole width error on one edge.
a_edge, b_edge, _, _ = simulate(W0 + 2 * DELTA)
a_side, b_side, _, _ = simulate(W0 + DELTA, shift=DELTA / 2)
assert np.allclose(a_edge - b_edge, 4 * DELTA, atol=TOL)
assert np.allclose(a_side - b_side, 2 * DELTA, atol=TOL)

# Unequal mandrels: each gap depends on both neighbouring widths.
mixed = W0 + np.array([2.0, -1.0, 0.0, 3.0, -2.0])
am, bm, _, _ = simulate(mixed)
assert np.allclose(am, mixed + S0, atol=TOL)
assert np.allclose(bm, P - (mixed + np.roll(mixed, -1)) / 2 - S0, atol=TOL)

# One isolated wide mandrel.
single = np.full(N_MANDRELS, W0)
single[2] += DELTA
ai, bi, _, _ = simulate(single)
isolated = ai[2] - bi[2]
assert abs(isolated - 1.5 * DELTA) < TOL
assert abs(ai[2] - bi[1] - 1.5 * DELTA) < TOL

# Thinner spacers remove the walk but change the linewidth.
ac, bc, line_c, _ = simulate(W0 + DELTA, S0 - DELTA)
assert np.allclose(ac, bc, atol=TOL)
assert np.allclose(line_c, S0 - DELTA, atol=TOL)

# A mandrel lower than the etch depth gives a narrower line.
LOW_H = 15.0
_, _, line_low, _ = simulate(W0, height=LOW_H)
low_formula = np.sqrt(S0**2 - (ETCH - LOW_H)**2)
assert np.allclose(line_low, low_formula, atol=2 * DX)  # grid resolution
assert np.all(line_low < S0 - 1.0)

# Fourier signature of the 0/1 line footprint (line height is left out):
# direct sum over the mask against the closed formula.
ratio0 = fourier_ratio(mask0)
ratio1 = fourier_ratio(mask1)
a_pred = W0 + DELTA + S0
ratio_formula = abs(np.cos(np.pi * a_pred / P)) / (
    np.cos(np.pi * S0 / P) * abs(np.cos(2 * np.pi * a_pred / P)))
assert ratio0 < 1e-9
assert abs(ratio1 / ratio_formula - 1) < 1e-5  # finite cell width

print(f"Mandrel pitch P: {P:.1f} nm")
print(f"Nominal mandrel width w0: {W0:.1f} nm")
print(f"Nominal spacer thickness s0: {S0:.1f} nm")
print(f"Mandrel height h: {H:.1f} nm")
print(f"Film etch depth e: {ETCH:.1f} nm")
print(f"Full-width error delta: {DELTA:.1f} nm")
print(f"Grid step: {DX:.2f} nm")
print(f"Nominal distance across mandrel: {a0[0]:.2f} nm")
print(f"Nominal distance across gap: {b0[0]:.2f} nm")
print(f"Wide mandrels, width: {W0 + DELTA:.1f} nm")
print(f"Wide mandrels, distance across mandrel: {a1[0]:.2f} nm")
print(f"Wide mandrels, distance across gap: {b1[0]:.2f} nm")
print(f"Wide mandrels, walk D: {a1[0] - b1[0]:.2f} nm")
print(f"Wide mandrels, mean distance: {(a1[0] + b1[0]) / 2:.2f} nm")
print(f"Wide mandrels, final linewidth: {line1[0]:.2f} nm")
print(f"Error delta on each edge, walk: {a_edge[0] - b_edge[0]:.2f} nm")
print(f"Error delta on one edge only, walk: {a_side[0] - b_side[0]:.2f} nm")
print(f"Isolated wide mandrel, own distance: {ai[2]:.2f} nm")
print(f"Isolated wide mandrel, next gap distance: {bi[2]:.2f} nm")
print(f"Isolated wide mandrel, difference: {isolated:.2f} nm")
print(f"Compensated case, spacer thickness: {S0 - DELTA:.1f} nm")
print(f"Compensated case, walk: {abs(ac[0] - bc[0]):.2f} nm")
print(f"Compensated case, final linewidth: {line_c[0]:.2f} nm")
print(f"Low mandrel, height: {LOW_H:.1f} nm")
print(f"Low mandrel, simulated linewidth: {line_low[0]:.2f} nm")
print(f"Low mandrel, formula linewidth: {low_formula:.2f} nm")
print(f"Footprint Fourier amplitude ratio, simulated: {ratio1:.5f} (no unit)")
print(f"Footprint Fourier amplitude ratio, formula: {ratio_formula:.5f} (no unit)")
print(f"Footprint Fourier intensity ratio: {100 * ratio1**2:.3f} percent")
print("all assertions hold")
```

It prints:

```
Mandrel pitch P: 80.0 nm
Nominal mandrel width w0: 20.0 nm
Nominal spacer thickness s0: 20.0 nm
Mandrel height h: 60.0 nm
Film etch depth e: 22.0 nm
Full-width error delta: 2.0 nm
Grid step: 0.05 nm
Nominal distance across mandrel: 40.00 nm
Nominal distance across gap: 40.00 nm
Wide mandrels, width: 22.0 nm
Wide mandrels, distance across mandrel: 42.00 nm
Wide mandrels, distance across gap: 38.00 nm
Wide mandrels, walk D: 4.00 nm
Wide mandrels, mean distance: 40.00 nm
Wide mandrels, final linewidth: 20.00 nm
Error delta on each edge, walk: 8.00 nm
Error delta on one edge only, walk: 4.00 nm
Isolated wide mandrel, own distance: 42.00 nm
Isolated wide mandrel, next gap distance: 39.00 nm
Isolated wide mandrel, difference: 3.00 nm
Compensated case, spacer thickness: 18.0 nm
Compensated case, walk: 0.00 nm
Compensated case, final linewidth: 18.00 nm
Low mandrel, height: 15.0 nm
Low mandrel, simulated linewidth: 18.70 nm
Low mandrel, formula linewidth: 18.73 nm
Footprint Fourier amplitude ratio, simulated: 0.11234 (no unit)
Footprint Fourier amplitude ratio, formula: 0.11234 (no unit)
Footprint Fourier intensity ratio: 1.262 percent
all assertions hold
```
